# Fixman Metric Correction for Constrained Polarization Sampling in Hafnia: verification in Python

```python
# Result under test: dynamics with the polarization P(r) held fixed samples
#   exp(-U/kT) * delta(P(r)-P) * sqrt(det Z),   Z = J M^-1 J^T,  J = dP/dr.
# If P is linear in Cartesian displacements (constant Born charges, fixed cell),
# det Z is constant, no reweighting is needed, and dF/dP = <multiplier>.
# Symbols: U potential, M masses, F free energy, kT thermal energy.
# Material model units: nm, eV, atomic mass unit, uC/cm2.
import numpy as np
from scipy import constants as sc
from scipy.integrate import simpson
from scipy.optimize import fsolve

rng = np.random.default_rng(12)


def constrained_run(r, mass, target, pol, grad_pol, grad_energy, kT,
                    dt, steps, burn, friction, measure):
    """Langevin dynamics on P(r)=target; arrays are (coordinate, replica)."""
    inv = 1.0 / mass[:, None]

    def project(v, J):
        return v - inv * J * ((J * v).sum(0) / (J * J * inv).sum(0))

    J, force = grad_pol(r), -grad_energy(r)
    thermal = np.sqrt(kT * inv)
    v = project(thermal * rng.standard_normal(r.shape), J)
    keep = np.exp(-friction * dt)
    kick = np.sqrt(1.0 - keep**2)
    total = 0.0
    for step in range(steps):
        v = project(keep * v + kick * thermal * rng.standard_normal(r.shape), J)
        new = r + dt * v + 0.5 * dt**2 * inv * force
        direction = inv * J
        mu = np.zeros(r.shape[1])
        for _ in range(4):
            change = (target - pol(new)) / (grad_pol(new) * direction).sum(0)
            mu += change
            new = new + direction * change
        v = (new - r) / dt
        r = new
        J, force = grad_pol(r), -grad_energy(r)
        v = project(v + 0.5 * dt * inv * force, J)
        if step >= burn:
            total = total + measure(r, v, 2.0 * mu / dt**2)
    assert np.max(np.abs(pol(r) - target)) < 1e-8
    return total / (steps - burn)


# --- 1. Metric identity, two nonlinear constraints in five coordinates -----
def two_constraints(r):
    return np.array([r[3] + 0.4 * np.sin(r[0]) * r[1] + 0.2 * r[4]**2,
                     r[4] + 0.3 * r[2]**2 - 0.3 * r[0] * r[3]])


def embed(q):
    s = fsolve(lambda s: two_constraints(np.r_[q, s]), [0.0, 0.0], xtol=1e-13)
    return np.r_[q, s]


def jacobian(fun, x, h=1e-4):
    return np.array([(fun(x + h * e) - fun(x - h * e)) / (2 * h)
                     for e in np.eye(len(x))]).T


mass5 = np.array([1.0, 2.0, 5.0, 3.0, 0.7])
metric_error = 0.0
for q in ([0.3, -0.5, 0.4], [-0.7, 0.6, 0.2], [0.1, 0.8, -0.6]):
    q = np.array(q)
    T = jacobian(embed, q)
    J5 = jacobian(two_constraints, embed(q))
    area = np.sqrt(np.linalg.det(T.T @ (mass5[:, None] * T)))
    from_Z = (np.sqrt(np.linalg.det((J5 / mass5) @ J5.T) * np.prod(mass5))
              / abs(np.linalg.det(J5[:, 3:])))
    metric_error = max(metric_error, abs(area / from_Z - 1))
assert metric_error < 1e-5

# --- 2. Strongly nonlinear P: the metric factor must be visible ------------
# Dimensionless: P = b + a^2/2, U = (a^2+b^2)/2, masses 1 and 10, kT = 1, P=0.
toy_mass = np.array([1.0, 10.0])


def toy_measure(r, v, unused):
    a, b = r
    Z = a**2 + 0.1
    multiplier = (a * a + 0.1 * b - v[0]**2) / Z
    return np.array([a**2, Z**-0.5, a**2 * Z**-0.5, multiplier])


a0 = rng.normal(size=4000) * 0.8
toy = constrained_run(np.array([a0, -a0**2 / 2]), toy_mass, 0.0,
                      lambda r: r[1] + r[0]**2 / 2,
                      lambda r: np.array([r[0], np.ones_like(r[0])]),
                      lambda r: r.copy(), 1.0, 0.02, 2500, 500, 1.0,
                      toy_measure).mean(axis=1)
a = np.linspace(-6, 6, 6001)


def toy_weight(P):
    return np.exp(-a**2 / 2 - (P - a**2 / 2)**2 / 2)


rootZ = np.sqrt(a**2 + 0.1)
toy_cond = (a**2 * toy_weight(0)).sum() / toy_weight(0).sum()
toy_cons = (a**2 * rootZ * toy_weight(0)).sum() / (rootZ * toy_weight(0)).sum()
toy_slope = -np.log((rootZ * toy_weight(1e-3)).sum()
                    / (rootZ * toy_weight(-1e-3)).sum()) / 2e-3
toy_reweighted = toy[2] / toy[1]
# tolerances: sampling noise plus time-step error
assert abs(toy[0] / toy_cons - 1) < 0.03
assert abs(toy_reweighted / toy_cond - 1) < 0.04
assert abs(toy[3] - toy_slope) < 0.06
assert toy_cons / toy_cond > 1.3

# --- 3. Hafnia-like cell: 4 Hf, 4 polar O, 4 spacer O as rigid sublattices --
T_K = 300.0
kT = sc.k * T_K / sc.e
volume = 0.135            # nm^3, rough
born_O = 2.5              # magnitude in e, rough; Hf carries twice this
m_Hf, m_O = 178.49, 15.999
mass = 4 * np.array([m_Hf, m_O, m_O])
well_x, follow = 0.035, 0.2        # nm, dimensionless
depth = 0.30                       # eV per cell
stiff0, stiff_growth = 4000.0, 0.5  # eV/nm^2, dimensionless
unit_P = 4 * sc.e * 1e20 / volume  # uC/cm2 per (e nm) of one formula unit
to_field = sc.e / 0.01 / (volume * 1e-27) / 1e8  # eV/(uC/cm2) -> MV/cm


def relative(u):
    return u[0] - u[1], u[0] - u[2]


def energy(u):
    x, y = relative(u)
    s = (x / well_x)**2
    return (depth * (s - 1)**2
            + 0.5 * stiff0 * (1 + stiff_growth * s) * (y - follow * x)**2)


def grad_energy(u):
    x, y = relative(u)
    s, d = (x / well_x)**2, y - follow * x
    fy = stiff0 * (1 + stiff_growth * s) * d
    fx = ((4 * depth * (s - 1) + stiff0 * stiff_growth * d**2) * x / well_x**2
          - follow * fy)
    return np.array([fx + fy, -fx, -fy])


def polarization(u, eta=0.0):
    x, y = relative(u)
    return unit_P * born_O * (x + eta * x**3 / (3 * well_x**2) + y)


def grad_pol(u, eta=0.0):
    x, y = relative(u)
    polar = born_O * (1 + eta * (x / well_x)**2)
    spacer = born_O + 0 * x
    return unit_P * np.array([polar + spacer, -polar, -spacer])


probe = np.array([0.01, -0.02, 0.004])
assert np.allclose(jacobian(energy, probe, 1e-6), grad_energy(probe), rtol=1e-5)
assert np.allclose(jacobian(lambda u: polarization(u, -0.1), probe, 1e-5),
                   grad_pol(probe, -0.1), rtol=1e-6)

grid = np.linspace(-0.08, 0.08, 16001)
dx = grid[1] - grid[0]


def line(P, eta=0.0):
    """Configurations of given P, translation removed."""
    y = P / (unit_P * born_O) - grid - eta * grid**3 / (3 * well_x**2)
    return np.array([0 * grid, -grid, -y])


def free_energy(P, eta=0.0):
    return -kT * np.log(np.exp(-energy(line(P, eta)) / kT).sum() * dx)


def constrained_free_energy(P, eta):
    """Area of the constraint surface in the kinetic metric."""
    u = line(P, eta)
    slope = np.gradient(u, dx, axis=1)
    g_xx = (mass[:, None] * slope**2).sum(0)
    g_xt = (mass[:, None] * slope).sum(0)
    area = np.sqrt(g_xx * mass.sum() - g_xt**2)
    weight = area * np.exp(-energy(u) / kT)
    return -kT * np.log(weight.sum() * dx)


def inertia_Z(u, eta):
    return (grad_pol(u, eta)**2 / mass[:, None]).sum(0)


def fixman_term(P, eta):
    u = line(P, eta)
    Z = inertia_Z(u, eta)
    w = np.exp(-energy(u) / kT)
    return -kT * np.log(w.sum() / (np.sqrt(Z) * w).sum())


P_well = unit_P * born_O * well_x * (1 + follow)
P_list = np.linspace(0, P_well, 9)
copies = 500
target = np.repeat(P_list, copies)
S = target / (unit_P * born_O)
x_start = S / (1 + follow)
start = np.array([0 * S, -x_start, -(S - x_start)])
run = constrained_run(start, mass, target, polarization, grad_pol, grad_energy,
                      kT, 0.01, 2500, 500, 3.0,
                      lambda r, v, lam: np.array([lam, r[0] - r[1],
                                                  (r[0] - r[1])**2]))
lam, x_mean, x_sq = run.reshape(3, 9, copies).mean(axis=2)
field_run = lam * to_field
field_def = np.array([(free_energy(P + 0.05) - free_energy(P - 0.05)) / 0.1
                      for P in P_list]) * to_field
barrier_run = -simpson(lam, x=P_list)
barrier_def = free_energy(0.0) - free_energy(P_well)
w = np.exp(-energy(line(P_list[4])) / kT)
w /= w.sum()
spread_def = np.sqrt((w * grid**2).sum() - (w * grid).sum()**2)
spread_run = np.sqrt(x_sq[4] - x_mean[4]**2)
# tolerances: sampling noise of the finite runs
assert np.max(np.abs(field_run - field_def)) < 0.25
assert abs(barrier_run - barrier_def) < 0.004
assert abs(spread_run / spread_def - 1) < 0.04

# --- 4. What is neglected -------------------------------------------------
eta = -0.10   # fractional change of polar-O Born charge at the well, rough
P_eta = unit_P * born_O * well_x * (1 + eta / 3 + follow)


def missing(P, e):
    return free_energy(P, e) - constrained_free_energy(P, e)


fix_def = missing(P_eta, eta) - missing(0.0, eta)
fix_formula = fixman_term(P_eta, eta) - fixman_term(0.0, eta)
fix_linear = missing(P_well, 0.0) - missing(0.0, 0.0)
assert abs(fix_def - fix_formula) < 1e-7
assert abs(fix_linear) < 1e-9 and abs(fix_def) > 1e-4
u_top = np.zeros((3, 1))
u_well = np.array([[0.0], [-well_x], [-follow * well_x]])
Z_ratio = (inertia_Z(u_well, eta) / inertia_Z(u_top, eta))[0]
fix_simple = 0.5 * kT * np.log(Z_ratio)
assert abs(fix_simple - fix_def) < 0.1 * abs(fix_def)

# rigid Hf-O bond in the 12-atom cell, P along z still linear
atom_mass = np.repeat([m_Hf] * 4 + [m_O] * 8, 3)
charge = np.array([2 * born_O] * 4 + [-born_O] * 8)


def both(r):
    r = r.reshape(12, 3)
    return np.array([charge @ r[:, 2], np.linalg.norm(r[0] - r[4])])


def joint_det(direction):
    r = np.zeros((12, 3))
    r[4] = 0.21 * np.array(direction)
    J = jacobian(both, r.ravel(), 1e-5)
    return np.linalg.det((J / atom_mass) @ J.T)


bond_ratio = joint_det([0, 0, 1.0]) / joint_det([1.0, 0, 0])
Z_P = (charge**2 / atom_mass[::3]).sum()
cross = 2 * born_O / m_Hf + born_O / m_O
assert abs(bond_ratio - (1 - cross**2 / (Z_P * (1 / m_Hf + 1 / m_O)))) < 1e-6
bond_shift = 0.5 * kT * np.log(bond_ratio)

# leading quantum correction to the position density at given P
hbar2 = sc.hbar**2 / (sc.atomic_mass * 1e-18 * sc.e)  # eV amu nm^2


def quantum_shift(P):
    u, h = line(P), 1e-6
    lap = 0.0
    for i in range(3):
        e = np.zeros((3, 1))
        e[i] = h
        lap = lap + (grad_energy(u + e)[i] - grad_energy(u - e)[i]) / (2*h*mass[i])
    grad2 = (grad_energy(u)**2 / mass[:, None]).sum(0)
    weight = np.exp(-energy(u) / kT)
    local = hbar2 / (12 * kT) * lap - hbar2 / (24 * kT**2) * grad2
    return (weight * local).sum() / weight.sum()


quantum = quantum_shift(P_well) - quantum_shift(0.0)
bulk_modulus, eps_inf, breakdown = 200e9, 4.5, 5.0  # Pa, 1, MV/cm; rough
vol_spread = np.sqrt(sc.k * T_K / (bulk_modulus * volume * 1e-27))
field_max = np.max(np.abs(field_def))
P_electronic = sc.epsilon_0 * (eps_inf - 1) * field_max * 1e8 * 100

print(f"metric identity, largest relative error: {metric_error:.1e}")
print("Nonlinear test model (dimensionless)")
print(f" <a^2> constrained run: {toy[0]:.3f}; with sqrt(Z): {toy_cons:.3f}")
print(f" <a^2> reweighted run: {toy_reweighted:.3f}; conditional: {toy_cond:.3f}")
print(f" mean multiplier: {toy[3]:.3f}; dF_c/dP: {toy_slope:.3f}")
print("Hafnia-like cell, inputs")
print(f" temperature {T_K:.0f} K, kT {kT*1e3:.2f} meV, volume {volume} nm^3")
print(f" Born charges Hf {2*born_O:+.1f}, O {-born_O:+.1f} e")
print(f" atomic masses Hf {m_Hf}, O {m_O} u")
print(f" well displacement {well_x} nm, follow ratio {follow}")
print(f" well depth {depth:.2f} eV per cell")
print(f" stiffness {stiff0:.0f} eV/nm^2, growth {stiff_growth}")
print(f" replicas per polarization {copies}")
print("Hafnia-like cell, results")
print(f" sum over atoms of Z*^2/m: {Z_P:.4f} e^2/u")
print(f" polarization at well: {P_well:.2f} uC/cm2")
for i in range(9):
    print(f" P {P_list[i]:6.2f} uC/cm2: field run {field_run[i]:7.2f},"
          f" definition {field_def[i]:7.2f} MV/cm")
print(f" barrier from multipliers: {barrier_run:.4f} eV per cell")
print(f" barrier from definition: {barrier_def:.4f} eV per cell")
print(f" spread of x at half P: run {spread_run*1e3:.3f},"
      f" definition {spread_def*1e3:.3f} pm")
print("Neglected effects")
print(f" Fixman change, constant charges: {abs(fix_linear)*1e3:.6f} meV")
print(f" Born-charge change of polar O: {eta*100:.0f} %")
print(f" well polarization with changing charge: {P_eta:.2f} uC/cm2")
print(f" Z(well)/Z(centre) with changing charge: {Z_ratio:.4f}")
print(f" Fixman change, definition: {fix_def*1e3:.3f} meV")
print(f" Fixman change, (kT/2) ln Z ratio: {fix_simple*1e3:.3f} meV")
print(f" rigid bond, det Z parallel/perpendicular: {bond_ratio:.4f}")
print(f" rigid bond, Fixman difference: {bond_shift*1e3:.3f} meV")
print(f" bulk modulus {bulk_modulus/1e9:.0f} GPa,"
      f" volume spread {vol_spread*100:.2f} %")
print(f" Fixman potential, rms variation with volume (not a barrier shift): {kT*vol_spread*1e3:.3f} meV")
print(f" leading quantum shift, well minus centre: {quantum*1e3:.2f} meV")
print(f" largest listed field: {field_max:.2f} MV/cm")
print(f" ratio to rough breakdown {breakdown} MV/cm: {field_max/breakdown:.2f}")
print(f" electronic polarization (eps_inf {eps_inf}): {P_electronic:.2f} uC/cm2")
print("no test failed")
```

Output:

```
metric identity, largest relative error: 1.7e-11
Nonlinear test model (dimensionless)
 <a^2> constrained run: 0.927; with sqrt(Z): 0.934
 <a^2> reweighted run: 0.574; conditional: 0.579
 mean multiplier: -0.472; dF_c/dP: -0.467
Hafnia-like cell, inputs
 temperature 300 K, kT 25.85 meV, volume 0.135 nm^3
 Born charges Hf +5.0, O -2.5 e
 atomic masses Hf 178.49, O 15.999 u
 well displacement 0.035 nm, follow ratio 0.2
 well depth 0.30 eV per cell
 stiffness 4000 eV/nm^2, growth 0.5
 replicas per polarization 500
Hafnia-like cell, results
 sum over atoms of Z*^2/m: 3.6855 e^2/u
 polarization at well: 49.85 uC/cm2
 P   0.00 uC/cm2: field run    0.00, definition    0.00 MV/cm
 P   6.23 uC/cm2: field run   -4.05, definition   -4.01 MV/cm
 P  12.46 uC/cm2: field run   -7.33, definition   -7.35 MV/cm
 P  18.69 uC/cm2: field run   -9.59, definition   -9.59 MV/cm
 P  24.92 uC/cm2: field run  -10.52, definition  -10.53 MV/cm
 P  31.15 uC/cm2: field run  -10.06, definition  -10.07 MV/cm
 P  37.38 uC/cm2: field run   -8.18, definition   -8.17 MV/cm
 P  43.61 uC/cm2: field run   -4.76, definition   -4.77 MV/cm
 P  49.85 uC/cm2: field run    0.22, definition    0.21 MV/cm
 barrier from multipliers: 0.2899 eV per cell
 barrier from definition: 0.2899 eV per cell
 spread of x at half P: run 1.925, definition 1.932 pm
Neglected effects
 Fixman change, constant charges: 0.000000 meV
 Born-charge change of polar O: -10 %
 well polarization with changing charge: 48.46 uC/cm2
 Z(well)/Z(centre) with changing charge: 0.9046
 Fixman change, definition: -1.287 meV
 Fixman change, (kT/2) ln Z ratio: -1.296 meV
 rigid bond, det Z parallel/perpendicular: 0.8647
 rigid bond, Fixman difference: -1.879 meV
 bulk modulus 200 GPa, volume spread 1.24 %
 Fixman potential, rms variation with volume (not a barrier shift): 0.320 meV
 leading quantum shift, well minus centre: 10.32 meV
 largest listed field: 10.53 MV/cm
 ratio to rough breakdown 5.0 MV/cm: 2.11
 electronic polarization (eps_inf 4.5): 3.26 uC/cm2
no test failed
```
